# Tutorial sheet: the Varma-Yafet singlet of the Anderson model at infinite U

## Problem

An impurity orbital with $N$ degenerate states $m=1,\dots,N$ hybridizes with $N$ conduction channels. The Hamiltonian is

$$H=\sum_{km}\varepsilon_k c^\dagger_{km}c_{km}+\varepsilon_d\sum_m d^\dagger_m d_m+V\sum_{km}\left(d^\dagger_m c_{km}+c^\dagger_{km}d_m\right).$$

Infinite $U$ means that $H$ is projected on states with $n_d=\sum_m d^\dagger_m d_m\le 1$. $V$ is real. The band is flat, $\sum_k\to\rho\int_{-D}^{D}d\varepsilon$ per channel, the Fermi level is at zero, and energies are measured from the filled sea $|0\rangle$, which has $d$ empty. Define $\Gamma=\pi\rho V^2$; since $\mathrm{Im}\,V^2\sum_k(\omega-\varepsilon_k+i0)^{-1}=-\pi\rho V^2$ inside the band, this is the half-width of the $U=0$ resonance in a wide band. Let $g=N\Gamma/\pi$. The trial state is

$$|\Psi\rangle=|0\rangle+\sum_{\varepsilon_k<0}a_k|k\rangle,\qquad |k\rangle=\frac1{\sqrt N}\sum_m d^\dagger_m c_{km}|0\rangle .$$

(a) Show that $|\Psi\rangle$ is an SU($N$) singlet and find $H$ in the trial space. (b) Minimize the energy $E$ and find the equation for $\delta=\varepsilon_d-E$. (c) Solve it for a deep level, with conditions of validity. (d) Find the valence $n_d$ and the distribution of the hole. (e) Evaluate for the round model parameters $D=2$ eV, $\varepsilon_d=-1$ eV, $\Gamma=0.1$ eV, $N=6$. (f) Decide in what sense $\delta$ is a binding energy at finite $N$.

## Hints

(a) Commute the generators with $\sum_l d^\dagger_l c_{kl}$, and count the channels that connect $|k\rangle$ to $|0\rangle$. (b) Differentiate the Rayleigh quotient and use the hole depth $x=-\varepsilon_k$. (c) Exponentiate, and see which factors must be close to one. (d) The weight of $d^1$ is $\sum a_k^2$; check with $\partial E/\partial\varepsilon_d$. (f) Apply $H$ to $|k\rangle$, find what leaves the trial space, and allow the same process to a magnetic state.

## Solution

### (a) Singlet property and matrix elements

The generators with $m\ne n$ are $S_{mn}=d^\dagger_m d_n+\sum_p c^\dagger_{pm}c_{pn}$. They annihilate $|0\rangle$, because each level $p$ is filled in all channels or empty in all. From $[d^\dagger_m d_n,d^\dagger_l]=\delta_{nl}d^\dagger_m$ and $[c^\dagger_{km}c_{kn},c_{kl}]=-\delta_{ml}c_{kn}$,

$$\Big[S_{mn},\sum_l d^\dagger_l c_{kl}\Big]=d^\dagger_m c_{kn}-d^\dagger_m c_{kn}=0 ,$$

so $S_{mn}|k\rangle=0$. The diagonal generators are commutators of these and vanish on the same states, which are therefore singlets.

The $N$ terms of $|k\rangle$ are orthonormal, so $\langle k|k'\rangle=\delta_{kk'}$. Each term has $d$ filled and $k$ emptied, at energy $\varepsilon_d-\varepsilon_k$. On $|0\rangle$ only $d^\dagger c$ acts, and only on filled levels:

$$H|0\rangle=V\sum_{\varepsilon_k<0}\sum_m d^\dagger_m c_{km}|0\rangle=\sqrt N\,V\sum_{\varepsilon_k<0}|k\rangle .$$

The hybridization changes $n_d$ by one and so does not connect $|k\rangle$ with $|k'\rangle$. Hence $\langle0|H|0\rangle=0$, $\langle k|H|0\rangle=\sqrt N V$, $\langle k|H|k'\rangle=(\varepsilon_d-\varepsilon_k)\delta_{kk'}$.

A general $d^1$-plus-hole state $\sum M_{mm'}d^\dagger_m c_{km'}|0\rangle$ couples to $|0\rangle$ with $V\,\mathrm{tr}M$. The non-singlet (magnetic) combinations have $\mathrm{tr}M=0$, so at this level they keep the energies $\varepsilon_d-\varepsilon_k\ge\varepsilon_d$. This threshold is the reference for $\delta$.

### (b) The equation for δ

The matrix is real and symmetric, so real $a_k$ suffice:

$$E\Big(1+\sum_k a_k^2\Big)=2\sqrt N V\sum_k a_k+\sum_k(\varepsilon_d-\varepsilon_k)a_k^2 .$$

Differentiating with respect to $a_k$ and setting $\partial E/\partial a_k=0$ gives $Ea_k=\sqrt NV+(\varepsilon_d-\varepsilon_k)a_k$. Multiply this by $a_k$, sum, and subtract from the line above; what remains is $E=\sqrt NV\sum_k a_k$. Thus

$$a_k=\frac{\sqrt N V}{E-\varepsilon_d+\varepsilon_k},\qquad E=NV^2\sum_{\varepsilon_k<0}\frac1{E-\varepsilon_d+\varepsilon_k}.$$

With $E=\varepsilon_d-\delta$ and $x=-\varepsilon_k$ the denominator is $-(\delta+x)$, and $NV^2\rho=N\Gamma/\pi=g$:

$$\varepsilon_d-\delta=-g\int_0^D\frac{dx}{\delta+x}=g\ln\frac{\delta}{D+\delta}.\tag{1}$$

The function $F(\delta)=\delta-\varepsilon_d+g\ln[\delta/(D+\delta)]$ has $F'=1+g[1/\delta-1/(D+\delta)]>0$, tends to $-\infty$ at $\delta\to0^+$ and to $+\infty$ at large $\delta$. There is exactly one root with $\delta>0$ for any $\varepsilon_d$, and as the only eigenvalue below $\varepsilon_d$ it is the minimum. The logarithm is negative, so $E<\min(0,\varepsilon_d)$. That a root exists however deep the level lies is due to the divergence of the integral at $x=0$, the sharp Fermi edge.

### (c) Deep level

Dividing (1) by $g$ and exponentiating gives $\delta=(D+\delta)e^{(\varepsilon_d-\delta)/g}$, that is

$$\delta=\delta_0\Big(1+\frac\delta D\Big)e^{-\delta/g},\qquad \delta_0=De^{\varepsilon_d/g}.\tag{2}$$

Both correction factors are close to one when $\delta\ll D$ and $\delta\ll g$. Then $\delta\simeq\delta_0$, and $\delta_0\ll D$ requires $\varepsilon_d<0$:

$$\delta\simeq D\exp\Big(-\frac{\pi|\varepsilon_d|}{N\Gamma}\Big).\tag{3}$$

Since $\delta_0/g=\exp[-|\varepsilon_d|/g+\ln(D/g)]$, the second condition says that $|\varepsilon_d|$ must exceed $g\ln(D/g)$ by several $g$; for $D>g$ it is the stricter one. Expanding both factors of (2) to first order and putting $\delta\to\delta_0$ in the small terms,

$$\delta\simeq\delta_0\Big[1-\delta_0\Big(\frac1g-\frac1D\Big)\Big].\tag{4}$$

If only $\delta\ll D$ holds, (2) becomes $(\delta/g)e^{\delta/g}=\delta_0/g$, solved by the Lambert function, $\delta_W=gW(\delta_0/g)$. Subtracting the logarithms of the two equations gives $\ln(\delta/\delta_W)+(\delta-\delta_W)/g=\ln(1+\delta/D)$. The two terms on the left have the same sign, so $1<\delta/\delta_W<1+\delta/D$.

With $J=V^2/|\varepsilon_d|$, the amplitude of the virtual process $d^1\to d^0\to d^1$, the exponent in (3) is $-1/(N\rho J)$. All derivatives of $e^{-1/(N\rho J)}$ vanish at $V=0$, so no finite order of perturbation theory in $V$ produces it.

### (d) Valence and hole distribution

The weights of $d^0$ and $d^1$ are $1$ and $S=\sum a_k^2$, so $n_d=S/(1+S)$ with

$$S=g\int_0^D\frac{dx}{(\delta+x)^2}=g\Big(\frac1\delta-\frac1{D+\delta}\Big)=\frac{gD}{\delta(D+\delta)} .$$

Multiplying numerator and denominator of $S/(1+S)$ by $\delta(D+\delta)/D$,

$$n_d=\frac{g}{g+\delta(1+\delta/D)}.\tag{5}$$

As a check, differentiate (1) with respect to $\varepsilon_d$ and write $\dot\delta=\partial\delta/\partial\varepsilon_d$: $1-\dot\delta=S\dot\delta$, so $\dot\delta=1/(1+S)$ and $\partial E/\partial\varepsilon_d=1-\dot\delta=S/(1+S)$, as the Hellmann-Feynman theorem requires.

For the deep level, (5) gives $1-n_d\simeq(\delta/g)(1+\delta/D-\delta/g)$, and inserting (4),

$$1-n_d\simeq\frac{\pi\delta_0}{N\Gamma}\Big[1-2\delta_0\Big(\frac1g-\frac1D\Big)\Big].\tag{6}$$

The valence is just below one, and the relative error of the leading term $\pi\delta_0/(N\Gamma)$ is twice that of $\delta_0$.

The hole is distributed as $(\delta+x)^{-2}$. The fraction with $x<\delta$ is $g[1/\delta-1/(2\delta)]/S=\tfrac12(1+\delta/D)$, so about half of the screening hole lies within $\delta$ of the Fermi level when $\delta\ll D$.

### (e) Numbers

$g=6\times0.1/\pi=0.190986$ eV, $|\varepsilon_d|/g=5.23599$, and $\delta_0=2\times5.32157\times10^{-3}=0.010643$ eV, about 124 K. The small parameters are $\delta_0/g=0.05573$ and $\delta_0/D=0.00532$. Equation (4) gives $0.010643\,[1-(0.05573-0.00532)]=0.010107$ eV and the Lambert form gives $0.010095$ eV. The root of (1) is $\delta=0.010144$ eV, about 118 K, which reproduces itself in (2):

$$0.010643\,(1+0.010144/2)\,e^{-0.010144/0.190986}=0.010144 .$$

Thus $\delta/\delta_0=0.953$: formula (3) is about 5% too high relative to the root. The energy is $E=-1.010144$ eV. For the valence, $S=0.190986\times2/[0.010144\,(2+0.010144)]=18.73$, so $n_d=18.73/19.73=0.949$ and $1-n_d=0.0507$. The leading term $\delta_0/g=0.0557$ is about 10% too high relative to $0.0507$, as (6) predicts. The hole fraction within $\delta$ is $0.5025$. The six-digit values serve to compare the approximations to (1); part (f) shows that they do not fix the binding energy of the full model to that accuracy. The program whose output closes this sheet tests (1), (5), the hole fraction and the Lambert bound against diagonalization on a discretized band.

### (f) What the trial space omits

In $H|k\rangle$ the term $d^\dagger c$ is removed by the projection. The other term gives $c^\dagger_{pm}d_m\,d^\dagger_l c_{kl}|0\rangle=\delta_{ml}c^\dagger_{pm}c_{km}|0\rangle$, which equals $|0\rangle$ for $p=k$, vanishes for other filled $p$, and is a particle-hole pair for empty $p=q$:

$$H|k\rangle=(\varepsilon_d-\varepsilon_k)|k\rangle+\sqrt NV|0\rangle+V\sum_{\varepsilon_q>0}|kq\rangle,\qquad|kq\rangle=\frac1{\sqrt N}\sum_m c^\dagger_{qm}c_{km}|0\rangle .$$

The omitted coupling is $V$, not $\sqrt NV$: refilling the hole returns all $N$ terms to the same state, whereas pair creation keeps them orthogonal. At fixed $NV^2$ each pair costs a factor $V^2\propto1/N$, so order by order in $1/N$ the results (1) and (5) become exact as $N\to\infty$ at fixed $N\Gamma$. Even then $\delta$ is no gap of the metal, because band pairs of arbitrarily small energy exist on top of the singlet; it is the energy needed to free the impurity moment.

At finite $N$, give both competitors the omitted hop. The magnetic state $d^\dagger_m|0\rangle$ (the extra electron comes from the Fermi level at zero cost) couples with $V$ to $c^\dagger_{qm}|0\rangle$ at energy $\varepsilon_q$. The stationarity argument of (b) gives

$$E_M=\varepsilon_d+\Sigma(E_M),\qquad\Sigma(z)=\frac\Gamma\pi\int_0^D\frac{dq}{z-q}=-\frac\Gamma\pi\ln\Big(1+\frac D{|z|}\Big),\quad z<0 .$$

The shift is about $(\Gamma/\pi)\ln(1+D/|\varepsilon_d|)=0.0350$ eV, and self-consistently $E_M=-1-(0.1/\pi)\ln(1+2/1.034259)=-1.034259$ eV. This lies below $E=-1.010144$ eV, so $E$ by itself does not show that the ground state is a singlet.

For the singlet, add amplitudes $a_{kq}$ of $|kq\rangle$, whose energy is $\varepsilon_q-\varepsilon_k$. Stationarity gives $a_{kq}=Va_k/(E_S-\varepsilon_q+\varepsilon_k)$. Inserting this in the equation for $a_k$ adds $\Sigma(E_S+\varepsilon_k)$ to $\varepsilon_d$:

$$E_S=g\int_0^D\frac{dx}{E_S-x-\varepsilon_d-\Sigma(E_S-x)} .$$

The denominator vanishes where $E_S-x=E_M$, so the logarithmic divergence of (b) now sits at $E_M$ and a root lies below it. Numerically $E_S=-1.042060$ eV, and $\delta'=E_M-E_S=0.0078$ eV, or $0.77\,\delta$. Since $\Sigma\propto\Gamma=\pi g/N$, the ratio $\delta'/\delta$ is $1+O(1/N)$ at fixed $g$; the program finds $1-\delta'/\delta=0.00265$ at $N=600$ and $0.00132$ at $N=1200$ and tests the halving. $E_M$ and $E_S$ are upper bounds, and their difference is neither a bound nor the full $1/N$ result, because the pair states are not themselves allowed to hybridize further. It only indicates the order of the uncertainty: in this example, at $N=6$, the one added hop already makes $\delta'$ smaller than $\delta$ by roughly a quarter of $\delta$.

## Variation 1: leaving the deep-level regime

Raise the level, or change $N$ at fixed $\Gamma$, and compare (1) with $\delta_0=De^{\varepsilon_d/g}$.

| $N$ | $\varepsilon_d$ (eV) | $\delta$ (eV) | $\delta/\delta_0$ | $n_d$ |
|---|---|---|---|---|
| 6 | $-2.0$ | $5.66\times10^{-5}$ | 0.9997 | 0.9997 |
| 6 | $-1.5$ | $7.74\times10^{-4}$ | 0.996 | 0.996 |
| 6 | $-0.5$ | 0.0936 | 0.641 | 0.661 |
| 6 | $-0.1$ | 0.293 | 0.247 | 0.362 |
| 6 | $0.5$ | 0.748 | 0.027 | 0.157 |
| 2 | $-1.0$ | $3.01\times10^{-7}$ | 1.000 | 0.999995 |
| 14 | $-1.0$ | 0.160 | 0.754 | 0.721 |

By (5), $n_d$ departs from one when $\delta$ approaches $g$, and by (2) the factor $e^{-\delta/g}$ spoils (3) at the same point: the exponential form fails where the valence becomes mixed. At $N=14$ this happens already for $\varepsilon_d=-1$ eV, since the exponent falls as $1/N$. At $N=2$ formula (3) solves (1) almost perfectly, but the $1/N$ corrections to (1) itself are not small there.

For a level far above the Fermi level, $|E|\ll\varepsilon_d$, put $\delta\simeq\varepsilon_d$ in (1) and in $n_d\simeq S$: $E\simeq-g\ln(1+D/\varepsilon_d)$ and $n_d\simeq gD/[\varepsilon_d(\varepsilon_d+D)]$, which is second-order perturbation theory from $|0\rangle$; the program tests both. The row $\varepsilon_d=0.5$ eV has $|E|=0.748-0.5$ eV, half of $\varepsilon_d$, and is not in this limit.

## Variation 2: the 1/N correction on a three-level bath

Take bath levels $-1.0$ and $-0.3$ eV (filled) and $0.5$ eV (empty), $\varepsilon_d=-0.6$ eV and $NV^2=0.3$ eV², and find the leading correction to $E$ and $n_d$.

The sum in (b) has two terms, $E=0.3\,[1/(E+0.6-1.0)+1/(E+0.6-0.3)]$, with lowest root $E=-0.821224$ eV and $n_d=0.566239$. Treat the coupling $V$ between $|k\rangle$ and $|kq\rangle$ in second order. In $|kq\rangle$ the impurity is empty, and the other $N-1$ channels hybridize with total amplitude $\sqrt{N-1}\,V\simeq\sqrt NV$. To leading order each pair sector is therefore a copy of the problem of (a) shifted by $\varepsilon_q-\varepsilon_k$, and different pair sectors are linked only by $V$. The sum over intermediate states $\sum_n|\langle n|kq\rangle|^2/(E-E_n)$ is the diagonal resolvent element $G_0(E-\varepsilon_q+\varepsilon_k)$. Solving $(z-H)|\phi\rangle=|0\rangle$ in the trial space gives $\phi_{k'}=\sqrt NV\phi_0/(z-\varepsilon_d+\varepsilon_{k'})$ and $z\phi_0-\sqrt NV\sum_{k'}\phi_{k'}=1$, so

$$G_0(z)=\phi_0=\Big[z-NV^2\sum_{k'}\frac1{z-\varepsilon_d+\varepsilon_{k'}}\Big]^{-1}.$$

With normalized amplitudes $b_k=a_k/\sqrt{1+S}$,

$$E_{\rm exact}-E=\frac{c_1}N+O(N^{-2}),\qquad c_1=NV^2\sum_{kq}b_k^2\,G_0(E-\varepsilon_q+\varepsilon_k).$$

The argument of $G_0$ lies below its lowest pole $E$, so $G_0<0$ and $c_1<0$, as a variational bound requires. The Hellmann-Feynman theorem for the exact state gives $N(n_{\rm exact}-n_d)\to\partial c_1/\partial\varepsilon_d$. Here $c_1=-0.128041$ eV and $\partial c_1/\partial\varepsilon_d=0.045230$. Exact diagonalization gives $N(E_{\rm exact}-E)=-0.1155$, $-0.1236$, $-0.1267$, $-0.1274$ and $-0.1277$ eV for $N=2,6,20,40,80$. Writing $f_N$ for these quantities and using their unrounded values from the program, the combination $(8f_{80}-6f_{40}+f_{20})/3$ cancels the $1/N$ and $1/N^2$ terms of $f_N$ and yields $-0.128041$ eV; the same combination for the valence yields $0.045230$. The program tests both against the formulas. For $N=2$ and $3$ it also tests, in explicit Fock space, the matrix elements of (a) and (f), the ordering $E_{\rm exact}<E_S<E$, and that the exact ground state with two electrons per channel is a singlet.

## Output of the numerical check

The program is published apart. Its output:

```
input: D = 2.0 eV, ed = -1.0 eV, Gam = 0.1 eV, N = 6
g = N Gam/pi = 0.190986 eV
exponent |ed|/g = 5.23599; exp(-|ed|/g) = 5.32157e-03
delta0 = 0.010643 eV = 123.5 K
delta0/g = 0.05573; delta0/D = 0.00532
first-correction delta = 0.010107 eV
Lambert delta = 0.010095 eV
exact variational delta = 0.010144 eV = 117.7 K
delta from band diagonalization = 0.010144 eV; delta/delta0 = 0.9531
E = -1.010144 eV
nd/(1-nd) = 18.7329; nd = 0.94932; 1-nd = 0.05068
Kondo-limit nd = 1 - delta0/g = 0.94427
hole fraction within delta of Fermi level = 0.50254
(Gam/pi) ln(1+D/|ed|) = 0.034970 eV
EM = -1.034259 eV; ES = -1.042060 eV
deltap = 0.007801 eV; deltap/delta = 0.7690
same g: 1-deltap/delta = 0.00265 (N=600), 0.00132 (N=1200)
scan at D, Gam above: N, ed (eV), delta (eV), D exp(ed/g) (eV), ratio, nd
   6  -2.0 5.6623e-05 5.6638e-05 0.9997 0.999704
   6  -1.5 7.7357e-04 7.7641e-04 0.9963 0.995964
   6  -1.0 1.0144e-02 1.0643e-02 0.9531 0.949323
   6  -0.5 9.3569e-02 1.4590e-01 0.6413 0.661004
   6  -0.1 2.9296e-01 1.1848e+00 0.2473 0.362496
   6   0.5 7.4843e-01 2.7416e+01 0.0273 0.156610
   2  -1.0 3.0140e-07 3.0140e-07 1.0000 0.999995
  14  -1.0 1.5996e-01 2.1207e-01 0.7543 0.720642
small bath: levels [-1.0, -0.3, 0.5] eV, ed = -0.6 eV, N V^2 = 0.3 eV^2
  variational E = -0.821224 eV, nd = 0.566239
  N =  2: exact E = -0.878995 eV, nd = 0.584500, N(E_exact-E) = -0.115543 eV
  N =  6: exact E = -0.841830 eV, nd = 0.573220, N(E_exact-E) = -0.123637 eV
  N = 20: exact E = -0.827558 eV, nd = 0.568448, N(E_exact-E) = -0.126693 eV
  N = 40: exact E = -0.824408 eV, nd = 0.567357, N(E_exact-E) = -0.127364 eV
  N = 80: exact E = -0.822820 eV, nd = 0.566801, N(E_exact-E) = -0.127702 eV
  c1 formula = -0.128041 eV, extrapolated = -0.128041 eV
  dc1/ded formula = 0.045230, extrapolated = 0.045230
done: every assertion held
```

Numbers in the example were calculated in double precision.
